**Screening function and screening length form a pair: Si-Si at 1 angstrom**

The program evaluates the repulsion V(r) = (Z1 Z2/r) φ(r/a) with the universal function φ, first with its own length a_U and then with Firsov's length a_F. For Si-Si at 1 angstrom the energy falls from 51.0 to 45.4 eV, a change of -10.9 %, although the lengths differ by only 4 %. The program asserts the mixing rule V_mix(r) = V_U(r/s)/s with s = a_F/a_U, and compares the sensitivity S = -xφ'(x)/φ(x), where x = r/a, with a finite difference. It solves the Thomas-Fermi equation and asserts that the right length gives a neutral atom, while a length scaled by s gives s^(3/2) Z electrons. The scattering quadrature is asserted against Rutherford's angle, and the stopping rule S_n,mix(E) = s S_n,U(sE) against separate integrations. The output also shows that the change varies with distance and reverses sign for C-C. An all-electron PBE calculation of Si2 gives 55.5 and 52.8 eV in two basis sets; it is printed as a reference, and the program asserts only that it is repulsive.

## Check in Python

```python
# Result under test: a screened repulsion V(r) = Z1*Z2/r * phi(r/a) is fixed
# by the PAIR (phi, a). Putting Firsov's length a_F into the universal (ZBL)
# function, whose own length is a_U, lowers V(Si-Si, 1 angstrom) by about 11 %.
# Symbols: s = a_F/a_U, x = r/a, S = -x*phi'(x)/phi(x) = dlnV/dlna.
# Hartree atomic units inside; angstrom, eV and nm in the printed example.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq
from pyscf import gto, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
AMU = const.atomic_mass / const.m_e                            # electron masses
C_TF = 0.5 * (3 * np.pi / 4) ** (2 / 3)                        # 0.8853
Z_SI = 14


def exponential_sum(weights, rates):
    w, k = np.array(weights), np.array(rates)
    return lambda x: np.exp(-np.multiply.outer(x, k)) @ w


U_W = [0.18175, 0.50986, 0.28022, 0.02817]
U_K = [3.19980, 0.94229, 0.40290, 0.20162]
phi_universal = exponential_sum(U_W, U_K)
phi_krc = exponential_sum([0.190945, 0.473674, 0.335381],
                          [0.278544, 0.637174, 1.919249])


def length_universal(z1, z2):
    return C_TF / (z1**0.23 + z2**0.23)


def length_firsov(z1, z2):
    return C_TF / (z1**0.5 + z2**0.5) ** (2 / 3)


def length_lindhard(z1, z2):
    return C_TF / (z1 ** (2 / 3) + z2 ** (2 / 3)) ** 0.5


def repulsion(r, a, phi=phi_universal, z1=Z_SI, z2=Z_SI):
    return z1 * z2 / r * phi(r / a)


def mixing_change(r, z1, z2):
    """Percent change of V when a_F replaces a_U in the universal function."""
    right = repulsion(r, length_universal(z1, z2), z1=z1, z2=z2)
    mixed = repulsion(r, length_firsov(z1, z2), z1=z1, z2=z2)
    return 100 * (mixed / right - 1)


a_u = length_universal(Z_SI, Z_SI)
a_f = length_firsov(Z_SI, Z_SI)
a_l = length_lindhard(Z_SI, Z_SI)
s = a_f / a_u
r1 = 1.0 / BOHR
v_u, v_mix = repulsion(r1, a_u), repulsion(r1, a_f)
print(f"Universal length Si-Si: {a_u*BOHR:.4f} angstrom")
print(f"Firsov length Si-Si: {a_f*BOHR:.4f} angstrom")
print(f"Ratio s = Firsov/universal: {s:.4f}")
print(f"Reduced distance at 1 angstrom, universal: {r1/a_u:.3f}")
print(f"Reduced distance at 1 angstrom, Firsov: {r1/a_f:.3f}")
print(f"phi_U at these two: {phi_universal(r1/a_u):.5f}, "
      f"{phi_universal(r1/a_f):.5f}")
print(f"Unscreened Coulomb energy at 1 angstrom: {Z_SI**2/r1*HARTREE:.1f} eV")
print(f"V universal, own length: {v_u*HARTREE:.2f} eV")
print(f"V universal function, Firsov length: {v_mix*HARTREE:.2f} eV")
print(f"Change by mixing: {100*(v_mix/v_u-1):.2f} %")
print(f"Change with Lindhard length: {100*(repulsion(r1,a_l)/v_u-1):.2f} %")
assert -13 < 100 * (v_mix / v_u - 1) < -8

# Exact mixing rule, over a range of distances.
r_test = np.linspace(0.1, 5, 40)
assert np.allclose(repulsion(r_test, a_f), repulsion(r_test / s, a_u) / s,
                   rtol=1e-11)


# Sensitivity: analytic derivative of phi against a finite difference in a.
def sensitivity(x):
    w, k = np.array(U_W), np.array(U_K)
    return x * np.sum(w * k * np.exp(-k * x)) / phi_universal(x)


h = 1e-4
for r in (0.2, r1, 4.0):
    numeric = np.log(repulsion(r, a_u * np.exp(h))
                     / repulsion(r, a_u * np.exp(-h))) / (2 * h)
    assert abs(numeric - sensitivity(r / a_u)) < 1e-5
s_one = sensitivity(r1 / a_u)
estimate = 100 * (s**s_one - 1)
assert abs(estimate - 100 * (v_mix / v_u - 1)) < 0.5
print(f"Sensitivity S at 1 angstrom: {s_one:.3f}")
print(f"Estimate s^S - 1: {estimate:.2f} %")
for r_ang in (0.1, 0.5, 1.5, 2.0):
    print(f"r = {r_ang} angstrom: S = {sensitivity(r_ang/BOHR/a_u):.3f}, "
          f"change {mixing_change(r_ang/BOHR, 14, 14):.2f} %")
for name, z1, z2 in (("C-C", 6, 6), ("B-Si", 5, 14), ("As-Si", 33, 14)):
    print(f"{name} at 1 angstrom: change {mixing_change(r1, z1, z2):.2f} %")
z_cross = brentq(lambda z: length_firsov(z, z) - length_universal(z, z), 2, 40)
assert abs(z_cross - 2 ** ((1 / 3) / (1 / 3 - 0.23))) < 1e-6
assert mixing_change(r1, 6, 6) > 0 > mixing_change(r1, 14, 14)
print(f"Equal atoms: the two lengths agree at Z = {z_cross:.2f}")

# Thomas-Fermi atom. With t = sqrt(x) and p = dphi/dx the equation is regular.
T_END = 20.0
t = np.linspace(0, T_END, 400)
c = 144 ** (1 / 3)
guess = np.array([(1 + t**2 / c) ** -3, -3 / c * (1 + t**2 / c) ** -4])
tf = solve_bvp(
    lambda t, y: np.array([2 * t * y[1], 2 * np.maximum(y[0], 0) ** 1.5]),
    lambda y0, y1: np.array([y0[0] - 1, T_END**2 * y1[1] + 3 * y1[0]]),
    t, guess, tol=1e-7, max_nodes=20000)
assert tf.success


def phi_tf(x):
    return tf.sol(np.sqrt(x))[0]


def electron_count(a, z):
    """Integral of 4 pi r^2 rho for the Thomas-Fermi density, r = a t^2."""
    t = np.linspace(0, T_END, 8001)
    r = a * t**2
    shell = (4 * np.pi * np.sqrt(r)
             * (2 * z * np.maximum(phi_tf(t**2), 0)) ** 1.5 / (3 * np.pi**2))
    return simpson(shell * 2 * a * t, x=t)


a_atom = C_TF * Z_SI ** (-1 / 3)
n_right = electron_count(a_atom, Z_SI)
n_wrong = electron_count(s * a_atom, Z_SI)
assert abs(n_right - Z_SI) < 2e-3
assert abs(n_wrong - s**1.5 * Z_SI) < 2e-3
print(f"Thomas-Fermi initial slope: {tf.sol(0)[1]:.4f}")
print(f"Thomas-Fermi Si atom, right length: {n_right:.3f} electrons")
print(f"Same function, length times s: {n_wrong:.3f} electrons")
for name, phi in (("Thomas-Fermi", phi_tf), ("Kr-C", phi_krc)):
    print(f"{name} at 1 angstrom, Firsov length: "
          f"{repulsion(r1, a_f, phi)*HARTREE:.2f} eV; universal length: "
          f"{repulsion(r1, a_u, phi)*HARTREE:.2f} eV")

# Head-on closest approach at 50 eV in the centre-of-mass frame.
e_cm = 50 / HARTREE
near = [brentq(lambda r: repulsion(r, a) - e_cm, 0.01, 10) * BOHR
        for a in (a_u, a_f)]
print(f"Closest approach at 50 eV (CM), universal: {near[0]:.4f} angstrom")
print(f"Closest approach at 50 eV (CM), mixed: {near[1]:.4f} angstrom")

# Classical scattering angle; u = r_min/r = 1 - w^2 removes the end singularity.
nodes, weights = np.polynomial.legendre.leggauss(80)
w_node, w_weight = (nodes + 1) / 2, weights / 2
u_node = 1 - w_node**2


def scattering_angle(b, energy_cm, potential):
    def radial(r):
        return 1 - potential(r) / energy_cm - (b / r) ** 2
    upper = b + Z_SI**2 / energy_cm + 1
    r_min = brentq(radial, 1e-8, upper, xtol=1e-15, rtol=1e-14)
    integral = np.sum(w_weight * 2 * w_node / np.sqrt(radial(r_min / u_node)))
    return np.pi - 2 * b / r_min * integral


for b in (0.1, 0.5, 2.0):
    rutherford = 2 * np.arctan(Z_SI**2 / (2 * 100 * b))
    direct = scattering_angle(b, 100, lambda r: Z_SI**2 / r)
    assert abs(direct - rutherford) < 1e-6


def nuclear_stopping(energy_lab, a):
    """Equal masses: integral of E sin^2(theta/2) 2 pi b db."""
    low, high = np.log(1e-4), np.log(10.0)
    b = np.exp(low + (high - low) * w_node)
    theta = np.array([scattering_angle(bi, energy_lab / 2,
                                       lambda r: repulsion(r, a)) for bi in b])
    transfer = energy_lab * np.sin(theta / 2) ** 2
    return np.sum(w_weight * (high - low) * 2 * np.pi * b**2 * transfer)


DENSITY = 50.0                                   # atoms per nm^3, rounded
to_ev_nm = HARTREE * (BOHR / 10) ** 2 * DENSITY
for energy_ev in (100.0, 10000.0):
    energy = energy_ev / HARTREE
    right, mixed = nuclear_stopping(energy, a_u), nuclear_stopping(energy, a_f)
    assert abs(mixed / (s * nuclear_stopping(s * energy, a_u)) - 1) < 1e-4
    print(f"Nuclear stopping at {energy_ev:.0f} eV, universal: "
          f"{right*to_ev_nm:.1f} eV/nm")
    print(f"Nuclear stopping at {energy_ev:.0f} eV, mixed: "
          f"{mixed*to_ev_nm:.1f} eV/nm, change {100*(mixed/right-1):.2f} %")

# Neglected: electronic loss (Lindhard-Scharff), for the last energy above.
speed = np.sqrt(2 * energy / (28 * AMU))
electronic = (8 * np.pi * Z_SI ** (7 / 6) * Z_SI
              / (2 * Z_SI ** (2 / 3)) ** 1.5 * speed)
print(f"Electronic stopping at 10000 eV: {electronic*to_ev_nm:.1f} eV/nm, "
      f"{100*electronic/right:.0f} % of nuclear")
print(f"Universal V at 2.35 angstrom: "
      f"{repulsion(2.35/BOHR, a_u)*HARTREE:.2f} eV")


# Neglected: shell structure and rearrangement of the electrons of this pair.
def lowest_pbe_energy(geometry, basis, spins):
    found = {}
    for spin in spins:
        mol = gto.M(atom=geometry, basis=basis, spin=spin, verbose=0)
        mf = dft.UKS(mol)
        mf.xc = "pbe"
        mf.grids.level = 2
        mf.conv_tol = 1e-6
        mf.max_cycle = 40
        value = mf.kernel()
        if mf.converged:
            found[spin] = value
    assert found, "no converged state"
    best = min(found, key=found.get)
    return found[best], best, len(found)


for basis in ("def2-svp", "def2-tzvp"):
    atom = lowest_pbe_energy("Si 0 0 0", basis, (2,))[0]
    pair, spin, count = lowest_pbe_energy("Si 0 0 0; Si 0 0 1.0", basis,
                                          (0, 2, 4))
    v_pbe = pair - 2 * atom
    assert v_pbe > 0
    print(f"PBE/{basis} Si2 at 1 angstrom: {v_pbe*HARTREE:.2f} eV "
          f"({spin} unpaired electrons; {count} of 3 spins converged)")
    print(f"  relative to it: universal {100*(v_u/v_pbe-1):.1f} %, "
          f"mixed {100*(v_mix/v_pbe-1):.1f} %")

print("PASS")
```

Running it gives:

```
Universal length Si-Si: 0.1277 angstrom
Firsov length Si-Si: 0.1225 angstrom
Ratio s = Firsov/universal: 0.9592
Reduced distance at 1 angstrom, universal: 7.833
Reduced distance at 1 angstrom, Firsov: 8.166
phi_U at these two: 0.01806, 0.01610
Unscreened Coulomb energy at 1 angstrom: 2822.3 eV
V universal, own length: 50.98 eV
V universal function, Firsov length: 45.44 eV
Change by mixing: -10.86 %
Change with Lindhard length: 21.70 %
Sensitivity S at 1 angstrom: 2.723
Estimate s^S - 1: -10.72 %
r = 0.1 angstrom: S = 0.586, change -2.45 %
r = 0.5 angstrom: S = 1.780, change -7.23 %
r = 1.5 angstrom: S = 3.523, change -13.80 %
r = 2.0 angstrom: S = 4.100, change -15.85 %
C-C at 1 angstrom: change 11.46 %
B-Si at 1 angstrom: change -0.84 %
As-Si at 1 angstrom: change -25.16 %
Equal atoms: the two lengths agree at Z = 9.36
Thomas-Fermi initial slope: -1.5881
Thomas-Fermi Si atom, right length: 14.000 electrons
Same function, length times s: 13.152 electrons
Thomas-Fermi at 1 angstrom, Firsov length: 99.56 eV; universal length: 107.17 eV
Kr-C at 1 angstrom, Firsov length: 62.77 eV; universal length: 69.90 eV
Closest approach at 50 eV (CM), universal: 1.0052 angstrom
Closest approach at 50 eV (CM), mixed: 0.9750 angstrom
Nuclear stopping at 100 eV, universal: 95.9 eV/nm
Nuclear stopping at 100 eV, mixed: 90.1 eV/nm, change -6.04 %
Nuclear stopping at 10000 eV, universal: 393.5 eV/nm
Nuclear stopping at 10000 eV, mixed: 376.6 eV/nm, change -4.30 %
Electronic stopping at 10000 eV: 88.3 eV/nm, 22 % of nuclear
Universal V at 2.35 angstrom: 1.03 eV
PBE/def2-svp Si2 at 1 angstrom: 55.48 eV (0 unpaired electrons; 3 of 3 spins converged)
  relative to it: universal -8.1 %, mixed -18.1 %
PBE/def2-tzvp Si2 at 1 angstrom: 52.81 eV (0 unpaired electrons; 3 of 3 spins converged)
  relative to it: universal -3.5 %, mixed -14.0 %
PASS
```
